\section*{Layer Fields in a Superlattice with Unequal Interface Dipole Steps}

A supercell calculation of a band offset needs a potential difference between two materials. One must decide whether to subtract the averaged potentials at the layer centres, or to fit the sloping potential in each layer and extrapolate it to each interface. If the two interfaces are bonded differently, the choice matters. With valence offsets of 1.35 and 1.05 eV, the first procedure returns about 1.20 eV, which belongs to neither interface, and thicker layers do not cure it. The reason is the pair of fields derived here in two ways.

\section{Setting and signs}

One period of length $L=a+b$ along $+z$ contains a layer A of thickness $a$ and a layer B of thickness $b$. Interface 1 is crossed from A to B, interface 2 from B to A. The potential $\phi(z)$ is averaged over the interface plane and then over the lattice period of each material, which removes the atomic oscillations. What remains in the middle of a layer is a straight line of slope $-E$.

Both materials are insulators without spontaneous polarization, including any caused by strain. Their response is linear, with permittivities $\varepsilon_A$ and $\varepsilon_B$ for a field along $z$. A neutral interface is one that can stand between two thick, field-free layers: it carries a dipole but no net sheet charge. In that field-free state define
\begin{equation}
\Delta_i=\phi_B-\phi_A\quad\text{at interface } i,\qquad
\delta=\Delta_1-\Delta_2 .
\label{eq:delta}
\end{equation}
Both steps are B minus A, whatever the direction of crossing. A single $\Delta_i$ depends on the reference chosen for the average potential of each bulk. A change of reference adds the same constant to both steps, so $\delta$ is unaffected.

An electron has potential energy $-e\phi$, with $e>0$. Raising $\phi_B$ therefore lowers the valence edge of B, and the valence offset is
\begin{equation}
W_i=E_v(A)-E_v(B)=w_0+e\Delta_i,\qquad W_1-W_2=e\delta ,
\label{eq:offset}
\end{equation}
where $w_0$ contains bulk quantities alone.

\section{First derivation: continuity and a closed loop}

Gauss's law in one dimension reads $dD/dz=\rho_{\rm free}$. There is no free charge in the layers and no net sheet charge at the interfaces, so $D$ has one value throughout:
\begin{equation}
\varepsilon_AE_A=\varepsilon_BE_B=D .
\label{eq:cont}
\end{equation}
The potential is periodic, so its changes over one period add to zero. Along $+z$ it changes by $-E_Aa$ in A, by $+\Delta_1$ at interface 1, by $-E_Bb$ in B, and by $\phi_A-\phi_B=-\Delta_2$ at interface 2:
\begin{equation}
-E_Aa+\Delta_1-E_Bb-\Delta_2=0
\quad\Longrightarrow\quad E_Aa+E_Bb=\delta .
\label{eq:loop}
\end{equation}
Here the steps are taken to keep their zero-field values. Inserting $E_A=D/\varepsilon_A$ and $E_B=D/\varepsilon_B$ gives
\begin{equation}
D=\frac{\delta}{a/\varepsilon_A+b/\varepsilon_B}.
\label{eq:D}
\end{equation}
Dividing by each permittivity, and multiplying numerator and denominator by $\varepsilon_A\varepsilon_B$, gives the fields:
\begin{equation}
E_A=\frac{\varepsilon_B\,\delta}{\varepsilon_Ba+\varepsilon_Ab},\qquad
E_B=\frac{\varepsilon_A\,\delta}{\varepsilon_Ba+\varepsilon_Ab}.
\label{eq:E}
\end{equation}

The layers act as two capacitors in series across a source of voltage $\delta$. If $\Delta_1>\Delta_2$, the steps alone would raise the potential in each period, and both fields point along $+z$ to bring it down again. The layer of lower permittivity has the larger field. Equal steps give no field.

\subsection{Limits and a second case}

The drop across A is
\begin{equation}
E_Aa=\delta\,\frac{a/\varepsilon_A}{a/\varepsilon_A+b/\varepsilon_B},
\end{equation}
a fraction of $\delta$ between zero and one; B takes the rest. Multiplying both thicknesses by $n$ divides the fields by $n$ and leaves the drops unchanged. If $b$ alone grows without limit, $D$ tends to $\varepsilon_B\delta/b$, both fields vanish, and B takes the whole drop.

If B is vacuum, $\varepsilon_B=\varepsilon_0$ and the structure is a periodically repeated slab with two different surfaces. Equation~\eqref{eq:E} then gives the vacuum field
\begin{equation}
E_{\rm vac}=\frac{\delta}{b+a\,\varepsilon_0/\varepsilon_A},
\end{equation}
where $\delta$ is the difference between the two surface steps.

In an isolated stack with no charge on its ends, $D=0$. The fields then vanish and the unequal steps remain, so the potential rises by $\delta$ per period. In a short stack, unequal steps alone thus produce no fields; in the supercell it is the periodic condition that requires them. The field-free state has a limit: the rise accumulates, so the gap between the two ends of the stack shrinks by $e|\delta|$ per period and closes after roughly $E_g/e|\delta|$ periods, about 20 for the HfO$_2$/SiO$_2$ example below. A longer stack moves charge between its ends, and $D$ is then no longer zero.

\subsection{When the interfaces respond}

An interface region need not polarize like the adjoining bulks. To first order in $D$, let the potential rises on crossing along $+z$ be $\Delta_1-\eta_1D$ and $-\Delta_2-\eta_2D$. A positive $\eta_i$ is an extra inverse capacitance per area. The loop becomes
\begin{equation}
-\frac{Da}{\varepsilon_A}+\Delta_1-\eta_1D-\frac{Db}{\varepsilon_B}-\Delta_2-\eta_2D=0,
\end{equation}
and collecting the terms in $D$ gives
\begin{equation}
D=\frac{\delta}{a/\varepsilon_A+b/\varepsilon_B+\eta_1+\eta_2}.
\label{eq:eta}
\end{equation}
The $\eta_i$ also absorb the choice of interface planes. Moving a plane by $s$ so that A gains thickness changes $a/\varepsilon_A+b/\varepsilon_B$ by $s(1/\varepsilon_A-1/\varepsilon_B)$, and the corresponding $\eta_i$ changes by the opposite amount. Since the $\eta_i$ do not grow with thickness, their relative effect falls as the layers thicken.

\section{Second derivation: minimum energy}

Now let the induced polarization $P(z)$ be unknown, and let the energy decide it. Represent the interfaces by thin, rigid dipole layers with moments per area $m_1$ and $m_2$ along $+z$. Such a layer has its negative charge on the left, so the potential rises by $m_i/\varepsilon_0$ across it. Comparison with the zero-field steps gives $m_1=\varepsilon_0\Delta_1$ and $m_2=-\varepsilon_0\Delta_2$, hence
\begin{equation}
m=m_1+m_2=\varepsilon_0\delta .
\end{equation}

The widths of these layers are neglected in $L$. An unpolarizable layer of width $w$ adds an inverse capacitance $w/\varepsilon_0$, a term of the kind $\eta_i$ in \eqref{eq:eta}, so $w$ must be small compared with $\varepsilon_0(a/\varepsilon_A+b/\varepsilon_B)$. An atomic width need not satisfy this: in the HfO$_2$/SiO$_2$ example below, rigid layers 0.1 nm wide centred on the two planes would lower $D/\varepsilon_0$ from 0.62 to 0.46 V/nm.

Let $P_{\rm tot}$ include the rigid dipoles. Without free charge, $\varepsilon_0E+P_{\rm tot}=D$ is constant. Integrate over one period, where the integral of $E$ vanishes:
\begin{equation}
DL=M,\qquad M=\int P\,dz+m .
\label{eq:M}
\end{equation}
The field energy per area is
\begin{align}
\frac{\varepsilon_0}{2}\int E^2dz
&=\frac{1}{2\varepsilon_0}\int(D-P_{\rm tot})^2dz\nonumber\\
&=\frac{1}{2\varepsilon_0}\left[D^2L-2DM+\int P_{\rm tot}^2dz\right]\nonumber\\
&=\frac{1}{2\varepsilon_0}\left[\int P^2dz+S-\frac{M^2}{L}\right].
\end{align}
The last line uses $D=M/L$. The constant $S$ is the integral of $P_{\rm tot}^2$ inside the rigid dipole layers, where there is no induced part.

Polarizing the material also costs internal energy. For a linear dielectric of susceptibility $\chi=\varepsilon/\varepsilon_0-1$ this is $P^2/(2\varepsilon_0\chi)$ per volume: its derivative, $P/(\varepsilon_0\chi)$, balances the field when $P=\varepsilon_0\chi E$. The total is
\begin{equation}
U=\frac{1}{2\varepsilon_0}\left[\int\frac{P^2}{\chi}dz+\int P^2dz+S-\frac{M^2}{L}\right].
\label{eq:U}
\end{equation}
A small change of $P$ at one point changes $M$ by the same integrated amount. Setting the variation of $U$ to zero gives
\begin{equation}
\frac{P}{\chi}+P-\frac{M}{L}=0
\quad\Longrightarrow\quad
P=\frac{\chi}{1+\chi}D=\left(1-\frac{\varepsilon_0}{\varepsilon}\right)D .
\label{eq:P}
\end{equation}
The polarization is therefore uniform in each layer; this was not assumed. Insert it into \eqref{eq:M}:
\begin{equation}
D(a+b)=a\left(1-\frac{\varepsilon_0}{\varepsilon_A}\right)D
+b\left(1-\frac{\varepsilon_0}{\varepsilon_B}\right)D+\varepsilon_0\delta .
\end{equation}
The terms $D(a+b)$ cancel, and division by $\varepsilon_0$ leaves $D(a/\varepsilon_A+b/\varepsilon_B)=\delta$, which is \eqref{eq:D}. The field $E=(D-P)/\varepsilon_0=D/\varepsilon$ then reproduces \eqref{eq:E}.

The stationary point is a minimum. For a change $p(z)$ of the polarization, the second-order part of $2\varepsilon_0U$ is
\begin{equation}
\int\frac{p^2}{\chi}dz+\int p^2dz-\frac1L\left(\int p\,dz\right)^2
\ \ge\ \int\frac{p^2}{\chi}dz\ >\ 0 ,
\end{equation}
because the Cauchy--Schwarz inequality gives $(\int p\,dz)^2\le L\int p^2dz$, and $\chi>0$.

The energy at the minimum follows by multiplying \eqref{eq:P} by $P$ and integrating:
\begin{equation}
\int\frac{P^2}{\chi}dz+\int P^2dz=D\int P\,dz=D(DL-m).
\end{equation}
With $M^2/L=D^2L$, equation~\eqref{eq:U} becomes
\begin{equation}
U_{\min}=\frac{1}{2\varepsilon_0}\left[D^2L-Dm+S-D^2L\right]
=\frac{S}{2\varepsilon_0}-\frac{\delta D}{2}.
\label{eq:gain}
\end{equation}
The first term is the energy at $D=0$, where $P=0$ and the field exists only inside the rigid dipoles. The periodic state is lower by $\delta D/2$ per area and period. An interface energy extracted from the total energy of such a supercell contains this lowering, which decreases as the layers thicken.

\section{What each derivation assumes}

Both derivations use Gauss's law without free charge, a periodic potential and layers with bulk response. They differ in what they need from the materials.

The first takes the relation between $D$ and $E$ as given and does not need an energy. It therefore extends readily. For nonlinear layers, \eqref{eq:loop} becomes $aE_A(D)+bE_B(D)=\delta$. Responding interfaces give \eqref{eq:eta}. Sheet charges $+\sigma$ at interface 1 and $-\sigma$ at interface 2 keep the period neutral but make $D_B=D_A+\sigma$. The loop is then
\begin{equation}
\frac{D_Aa}{\varepsilon_A}+\frac{(D_A+\sigma)b}{\varepsilon_B}=\delta
\quad\Longrightarrow\quad
D_A=\frac{\delta-\sigma b/\varepsilon_B}{a/\varepsilon_A+b/\varepsilon_B}.
\label{eq:sigma}
\end{equation}

The second assumes a quadratic energy and, as written, rigid interface dipoles. In return it recovers the linear relation between $D$ and $E$, which that energy encodes, shows that the state is stable, and gives the energy \eqref{eq:gain}.

Both fail, as written, if electrons pass from valence to conduction states, within one layer or between layers, because this puts free charge into the period. If the interfaces add no states in the gap, a cautious estimate of the onset is the point where the highest valence edge in the period reaches the lowest conduction edge; in thin layers confinement keeps the actual levels apart somewhat longer. Suppose A holds both extremes. Its edges tilt together by $e|E_A|a$, so the valence maximum lies at one end and the conduction minimum at the other. The remaining gap is
\begin{equation}
E_{\rm rem}=E_{g,A}-e|E_A|a .
\label{eq:gap}
\end{equation}
It must stay positive, and large compared with the thermal energy.

\section{Reading offsets from the supercell}

From the centre of A to the centre of B, across interface 1, the potential changes by
\begin{equation}
\phi_B^{\rm mid}-\phi_A^{\rm mid}
=-\frac{E_Aa}{2}+\Delta_1-\eta_1D-\frac{E_Bb}{2}.
\end{equation}
The loop with interface response gives $E_Aa+E_Bb=\delta-(\eta_1+\eta_2)D$. Substituting half of this, and using $\Delta_1-\delta/2=(\Delta_1+\Delta_2)/2$,
\begin{equation}
\phi_B^{\rm mid}-\phi_A^{\rm mid}
=\frac{\Delta_1+\Delta_2}{2}+\frac{\eta_2-\eta_1}{2}D .
\label{eq:mid}
\end{equation}
For rigid steps this is the mean step, independent of thickness and permittivity. Periodicity forces the same centre-to-centre difference across interface 2, so this number cannot distinguish the interfaces. Extrapolating the two fitted lines to interface $i$ does so, and yields $\Delta_i$ apart from the response term: $\Delta_1-\eta_1D$ at interface 1 and $\Delta_2+\eta_2D$ at interface 2.

\section{A test with quantum-mechanical layers}

The formulas were tested on a chain of two-site cells with self-consistent Hartree electrostatics. Each cell is 0.40 nm long. The materials differ in site energy and hopping; the interfaces differ only in the hopping across them, 1.6 eV at interface 1 and 0.3 eV at interface 2. The remaining parameters are in the numerical output.

Open slabs supplied the inputs: relative permittivities 2.4263 and 1.8999, and steps $\Delta_1=-0.40477$ V and $\Delta_2=-0.02003$ V, so $\delta=-0.38474$ V. For 16 cells of each material, $a=b=6.4$ nm and
\begin{equation}
\frac{D}{\varepsilon_0}=\frac{-0.38474\ \text{V}}{(6.4/2.4263+6.4/1.8999)\ \text{nm}}
=-0.0641\ \text{V/nm}.
\end{equation}
Division by the relative permittivities predicts $-0.264$ MV/cm in A and $-0.337$ MV/cm in B. The separately solved periodic superlattice has $-0.265$ and $-0.338$ MV/cm.

The slabs also give $\varepsilon_0\eta_1=-0.0525$ nm and $\varepsilon_0\eta_2=0.0311$ nm. Including them reproduces the solved fields to the printed digits, here and with A lengthened to 24 cells, where the fields fall to $-0.217$ and $-0.277$ MV/cm. The negative $\eta_1$ occurs at the strongly coupled interface.

The centre-to-centre difference is $-0.21509$ V, against a mean step of $-0.21240$ V. The gap of 2.7 mV is the response term in \eqref{eq:mid}. When both interfaces were given the same hopping, the fields vanished to numerical accuracy. They also vanished at $D=0$ in the open slabs, each of which contains one of the two interfaces and its nonzero step.

\section{An HfO$_2$/SiO$_2$ superlattice}

Let A be HfO$_2$ in a nonpolar phase, 2.0 nm thick, and B be SiO$_2$, 1.5 nm thick. HfO$_2$ also has a ferroelectric phase, to which the formulas do not apply as written. Rough typical values are relative permittivities of 20 and 3.9 and gaps of 5.8 and 9.0 eV. The valence offsets are set to 1.35 and 1.05 eV, a chosen difference that stands for two interfaces of different local bonding. By \eqref{eq:offset}, $\delta=0.30$ V. The two terms of the denominator, multiplied by $\varepsilon_0$, are
\begin{equation}
\frac{2.0}{20}=0.100\ \text{nm},\qquad \frac{1.5}{3.9}=0.385\ \text{nm}.
\end{equation}
Their sum is 0.485 nm, so $D/\varepsilon_0=0.30/0.485=0.619$ V/nm, or $D=0.548$ uC/cm$^2$. Since 1 V/nm is 10 MV/cm,
\begin{equation}
E_A=\frac{6.19}{20}=0.31\ \text{MV/cm},\qquad
E_B=\frac{6.19}{3.9}=1.59\ \text{MV/cm}.
\end{equation}
The drops are 0.062 V in HfO$_2$ and 0.238 V in SiO$_2$, and they add to $\delta$. A finite-volume solution of Poisson's equation with narrow dipole layers gives the same fields and a centre-to-centre offset of 1.20 eV. Both calculations assume bulk response right up to the interfaces, which is only an approximation in layers this thin. Adding or subtracting half of $e\delta$, 0.15 eV, recovers the two interface offsets. If they are found by extrapolation instead, the choice of interface plane matters slightly: the fields differ by 0.128 V/nm, so moving the plane by 0.1 nm changes the offset by about 13 meV.

The energy lowering \eqref{eq:gain} is $\tfrac12(0.30\ \text{V})(0.548\ \text{uC/cm}^2)=0.082$ uJ/cm$^2$ per period, about 5 meV/nm$^2$.

If interfaces and defects add no states in the gap, the insulating condition is well satisfied. HfO$_2$ holds both band extremes, and \eqref{eq:gap} leaves $5.8-0.062=5.74$ eV. Interband tunnelling then has no final states, and the thermal factor $\exp(-E_{\rm rem}/2k_BT)$ at 400 K is about $10^{-36}$. The fields are 8\% and 16\% of rough breakdown fields of 4 and 10 MV/cm.

Other neglected effects and uncertain inputs do change the fields noticeably. In each case below, $\delta$ and the total thicknesses are held fixed, and changes are relative to the fields above.
\begin{itemize}
\item Fixed charge of $+10^{12}$ $e$/cm$^2$ at interface 1 and its opposite at interface 2 changes $E_A$ to 0.24 MV/cm, a fall of 23\%, and $E_B$ to 1.68 MV/cm, a rise of 6\%.
\item If 0.2 nm of HfO$_2$ at each interface has the permittivity of SiO$_2$, $D$ falls by 15\%.
\item HfO$_2$ permittivities from 16 to 25, a range chosen for illustration that does not cover every phase and direction, move $E_A$ between 0.37 and 0.26 MV/cm, and $E_B$ between 1.51 and 1.66 MV/cm.
\item With ions held fixed, rough electronic permittivities of 4.4 and 2.1 apply. The fields become 0.58 and 1.22 MV/cm, a rise of 88\% and a fall of 23\%.
\end{itemize}
The last case concerns the calculation itself: an unrelaxed supercell must be compared with electronic permittivities, a relaxed one with static permittivities. Relaxation may also change the steps, which this comparison leaves out.

These materials and thicknesses are in the range of transistor gate stacks, but a gate stack is not periodic. Its electrodes and applied voltage set the total drop, so the zero on the right of \eqref{eq:loop} must be replaced. The fields found here are properties of the periodic superlattice and should not be carried over to a device. An interface offset obtained by extrapolation to that interface can be carried over, apart from the response term, if the bonding, strain and interface charge are the same. With the 0.2 nm transition regions considered above, the response term shifts each extrapolated offset by about 0.02 eV. Charged defects also break the assumption of neutral interfaces; the changes of 23\% and 6\% found above apply to opposite charges at the two interfaces. With other arrangements of charge the field can vary within a layer.

\section*{Computed results}
\begin{verbatim}
QUANTUM CHAIN TEST
cell length 0.40 nm, site distance 0.25 nm
chains per area 4.0 nm^-2
site energies A 0.0, B -1.5 eV
hopping in cell A 3.0, B 4.0 eV
hopping between cells A 1.0, B 0.8 eV
interface hopping 1: 1.6, 2: 0.3 eV
relative permittivity A 2.4263, B 1.8999
open-slab steps: 1 -0.40477, 2 -0.02003 V
step difference -0.38474 V
eps0*eta: 1 -0.0525, 2 0.0311 nm
largest open-slab field at D=0: 2.7e-08 MV/cm
largest field, equal interfaces: 1.0e-12 MV/cm
superlattice with 16 A cells and 16 B cells
  solved: E_A -0.265, E_B -0.338 MV/cm
  simple formula: E_A -0.264, E_B -0.337 MV/cm
  with eta: E_A -0.265, E_B -0.338 MV/cm
  mid-layer potential difference -0.21509 V
superlattice with 24 A cells and 16 B cells
  solved: E_A -0.217, E_B -0.277 MV/cm
  simple formula: E_A -0.216, E_B -0.276 MV/cm
  with eta: E_A -0.217, E_B -0.277 MV/cm
  mid-layer potential difference -0.21460 V
mean of the two open-slab steps -0.21240 V
EXAMPLE: A = HfO2, B = SiO2 (rough typical inputs)
a 2.0 nm, b 1.5 nm; eps_r A 20.0, B 3.9
gaps A 5.8, B 9.0 eV
valence offsets: 1 1.35, 2 1.05 eV
step difference 0.30 V
a/eps_r 0.1000 nm, b/eps_r 0.3846 nm
D 0.548 uC/cm2
formula: E_A 0.310, E_B 1.587 MV/cm
Poisson solution: E_A 0.310, E_B 1.587 MV/cm
potential drops: A 0.0619, B 0.2381 V
mid-layer offset from Poisson 1.2000 eV
NEGLECTED EFFECTS
rough breakdown fields A 4, B 10 MV/cm
field/breakdown: A 0.077, B 0.159
remaining gap 5.738 eV
log10 exp(-gap/2kT) at 400 K: -36.1
fixed charge +/-1e+12 e/cm2 at interfaces 1/2
  with charge: E_A 0.238, E_B 1.683 MV/cm
transition width 0.2 nm per interface, D change -14.6 %
  with transition: E_A 0.264, E_B 1.356 MV/cm
HfO2 eps_r 16: E_A 0.368, E_B 1.509 MV/cm
HfO2 eps_r 25: E_A 0.258, E_B 1.656 MV/cm
fixed ions: eps_r A 4.4, B 2.1
  fixed ions: E_A 0.583, E_B 1.222 MV/cm
\end{verbatim}
